# Why Momentum Meshes Converge Slowly for Quasiparticle Gaps in Two Dimensions: verification in Python

```python
"""
Result under test: in a 2D semiconductor with eps(q) = 1 + r0*q, the correlation
kernel Wc(q) = (C/q)*(1/eps - 1) = -C*r0/(1 + r0*q) stays finite at q = 0.
With bare exchange integrated exactly, dropping the q = 0 term of an n x n mesh
of Wc makes the gap too large by
    C*r0/(A*n^2)           when n*a >> r0,
    M*C/(2*pi*n*a)         when b << n*a << r0.
Symbols: C = e^2/(2 eps0) in eV nm, q in 1/nm, r0 screening length in nm,
a lattice constant, A cell area, M hexagonal Madelung-type constant,
b overlap length in F(q) = exp(-b^2 q^2). Energies are in eV.
All mesh sums run over the extended zone, i.e. over q + G.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import struve, y0

C = sc.e / (2 * sc.epsilon_0) * 1e9
HBAR2_OVER_M0 = sc.hbar**2 / sc.m_e / sc.e * 1e18
a, r0, b = 0.32, 4.0, 0.30
A = np.sqrt(3) / 2 * a**2
B = 4 * np.pi / (np.sqrt(3) * a)
QMAX = 21.0
nodes, weights = np.polynomial.legendre.leggauss(60)


def hex_lengths(radius):
    """Lengths of nonzero vectors of the unit hexagonal lattice up to radius."""
    m = int(np.ceil(radius * 2 / np.sqrt(3))) + 1
    i = np.arange(-m, m + 1, dtype=float)
    s = i[:, None]**2 + i[None, :]**2 + i[:, None] * i[None, :]
    return np.sqrt(s[(s > 0) & (s <= radius**2)])


def linear_kernel(length):
    return lambda q: -C * length / (1 + length * q) * np.exp(-(b * q)**2)


def quadratic_kernel(q):
    return -C * r0**2 * q / (1 + (r0 * q)**2) * np.exp(-(b * q)**2)


def integral(kernel):
    edges = [0, 1e-4, 1e-3, 1e-2, 0.1, 1, 5, QMAX]
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        q = lo + (hi - lo) * (nodes + 1) / 2
        total += (hi - lo) / 2 * np.sum(weights * q * kernel(q))
    return total / (2 * np.pi)


def dropped_error(kernel, n):
    """Mesh sum without the q = 0 term, minus the converged integral."""
    q = B / n * hex_lengths(QMAX * n / B)
    return np.sum(kernel(q)) / (n**2 * A) - integral(kernel)


def cell_average(kernel, n):
    """Average over the hexagonal mesh cell around q = 0."""
    h = B / n
    theta = np.pi / 12 * (nodes + 1)
    edge = h / 2 / np.cos(theta)
    q = edge[:, None] * (nodes[None, :] + 1) / 2
    inner = edge / 2 * np.sum(weights * q * kernel(q), axis=1)
    return 12 * np.pi / 12 * np.sum(weights * inner) / (np.sqrt(3) / 2 * h**2)


def epstein(s):
    """Hexagonal sum of |m|^(-2s), continued analytically."""
    s = mp.mpf(s)
    third = mp.mpf(1) / 3
    char_sum = mp.power(3, -s) * (mp.zeta(s, third) - mp.zeta(s, 2 * third))
    return float(6 * mp.zeta(s) * char_sum)


kernel = linear_kernel(r0)
converged = integral(kernel)
madelung = -epstein(0.5)
cube_sum = epstein(1.5)

# Microscopic origin of the linear law: massive Dirac layer, by diagonalization.
gap, hv, degeneracy = 2.0, 0.35, 4
half_gap = gap / 2
kappa = half_gap / hv


def dirac_states(kx, ky):
    ham = np.zeros(kx.shape + (2, 2), dtype=complex)
    ham[..., 0, 0], ham[..., 1, 1] = half_gap, -half_gap
    ham[..., 0, 1] = hv * (kx - 1j * ky)
    ham[..., 1, 0] = hv * (kx + 1j * ky)
    return np.linalg.eigh(ham)


def dirac_eps_minus_one(q):
    x, w = np.polynomial.legendre.leggauss(120)
    t = (x + 1) / 2
    k = kappa * t / (1 - t)
    wk = w / 2 * kappa / (1 - t)**2 * k
    theta = 2 * np.pi * (np.arange(48) + 0.5) / 48
    kx, ky = k[:, None] * np.cos(theta), k[:, None] * np.sin(theta)
    e1, u1 = dirac_states(kx - q / 2, ky)
    e2, u2 = dirac_states(kx + q / 2, ky)
    overlap = np.abs(np.sum(u2[..., :, 1].conj() * u1[..., :, 0], axis=-1))**2
    f = overlap / (e2[..., 1] - e1[..., 0])
    chi = -2 * degeneracy * np.sum(wk[:, None] * f) * (2 * np.pi / 48)
    return -C / q * chi / (2 * np.pi)**2


dirac_r0 = C * degeneracy / (6 * np.pi * gap)
for q in (0.02, 0.04):
    assert abs(dirac_eps_minus_one(q) / q / dirac_r0 - 1) < 2e-3

# Frequency integral of G*Wc for an empty (+) and an occupied (-) level.
pole = 10.0
for delta in (0.5, -0.5):
    def integrand(w):
        return (-(pole**2 / (pole**2 + w**2)) / (1j * w - delta)).real / np.pi
    value = quad(integrand, 0, np.inf, limit=300)[0]
    formula = np.sign(delta) * 0.5 * pole / (pole + abs(delta))
    assert abs(value - formula) < 1e-6

# Mesh error with the finite limit at q = 0 equals a real-space image sum.
def image_sum(n, shells=80):
    R = n * a * hex_lengths(shells)
    x = R / r0
    K = struve(0, x) - y0(x)
    w = C / (4 * r0) * K - C / (2 * np.pi * R)
    lap = C / (4 * r0**3) * (2 / (np.pi * x) - K) - C / (2 * np.pi * R**3)
    tail = -C * r0**2 / (A * n**2 * shells * n * a)
    return np.sum(w + b**2 * lap) + tail


def limit_error(n):
    return dropped_error(kernel, n) - C * r0 / (A * n**2)


images_24 = image_sum(24)
assert abs(images_24 / limit_error(24) - 1) < 3e-3

# Fine-mesh law with its first correction, and coarse-mesh law.
n_fine = 400
fine_law = (C * r0 / (A * n_fine**2)
            - C * r0**2 * cube_sum / (2 * np.pi * (n_fine * a)**3))
fine_error = dropped_error(kernel, n_fine)
assert abs(fine_error / fine_law - 1) < 1e-3
strong = dropped_error(linear_kernel(4e4), 48)
assert abs(strong / (madelung * C / (2 * np.pi * 48 * a)) - 1) < 5e-3

# Linear against quadratic approach of eps to one: exponents on fine meshes.
def exponent(kern, n):
    return -np.log2(abs(dropped_error(kern, 2 * n) / dropped_error(kern, n)))


slope_linear = exponent(kernel, 200)
slope_quadratic = exponent(quadratic_kernel, 200)
slope_limit = -np.log2(limit_error(400) / limit_error(200))
assert abs(slope_linear - 2) < 0.1
assert abs(slope_quadratic - 3) < 0.1
assert abs(slope_limit - 3) < 0.1

print(f"C = e^2/(2 eps0): {C:.4f} eV nm")
print(f"a = {a} nm, r0 = {r0} nm, b = {b} nm, A = {A:.5f} nm^2")
print(f"Dirac: gap {gap} eV, hbar*v {hv} eV nm, g = {degeneracy}")
print(f"Dirac r0, formula: {dirac_r0:.4f} nm")
print(f"Dirac r0, diagonalization: {dirac_eps_minus_one(0.02)/0.02:.4f} nm")
print(f"limit Wc(0) = {-C*r0:.3f} eV nm^2; 1/r0 = {1/r0:.3f} 1/nm")
print(f"converged gap term: {converged:.4f} eV")
print(f"Madelung-type M = {madelung:.4f}; inverse-cube sum = {cube_sum:.4f}")
print(f"fine law C r0/A = {C*r0/A:.2f} eV, divided by n^2")
print(f"coarse law M C/(2 pi a) = {madelung*C/(2*np.pi*a):.3f} eV, over n")
print(f"crossover n* = {2*np.pi*r0*a/(madelung*A):.2f}")
print("gap errors in eV: q=0 dropped | finite limit | cell average")
dropped, averaged = {}, {}
for n in (6, 12, 18, 24, 36, 48, 96):
    dropped[n] = dropped_error(kernel, n)
    averaged[n] = dropped[n] + cell_average(kernel, n) / (A * n**2)
    assert 0 < dropped[n] < C * r0 / (A * n**2)
    assert dropped[n] < madelung * C / (2 * np.pi * n * a)
    assert abs(averaged[n]) < 0.25 * dropped[n]
    print(f"n={n:3d}: {dropped[n]:.4f} | {limit_error(n):.4f}"
          f" | {averaged[n]:.4f}")
for n in (6, 12, 24, 48):
    print(f"exponent, dropped, n={n} to {2*n}: {exponent(kernel, n):.3f}")
print(f"exponents n=200 to 400: linear eps, dropped {slope_linear:.3f};")
print(f"  linear eps, finite limit {slope_limit:.3f};"
      f" quadratic eps {slope_quadratic:.3f}")
print(f"image sum at n=24: {images_24:.4f} eV")
h12 = B / 12
print(f"n=12: mesh pitch {h12:.3f} 1/nm, eps at cell edge"
      f" {1 + r0*h12/2:.2f}")
extrapolated = (18**2 * dropped[18] - 12**2 * dropped[12]) / (18**2 - 12**2)
print(f"error left by 1/n^2 extrapolation from n=12,18: {extrapolated:.4f} eV")


def needed_mesh(use_average):
    for n in range(6, 301, 6):
        err = dropped_error(kernel, n)
        if use_average:
            err += cell_average(kernel, n) / (A * n**2)
        if abs(err) < 0.05:
            return n
    raise AssertionError("mesh search did not converge")


print(f"first n (multiple of 6) below 0.05 eV: dropped {needed_mesh(False)},"
      f" cell average {needed_mesh(True)}")
weak_12 = dropped_error(linear_kernel(r0 / 10), 12)
assert weak_12 < dropped[12]
print(f"control n=12, r0 = {r0/10} nm, dropped: {weak_12:.4f} eV")
print(f"control n=12, quadratic eps: {dropped_error(quadratic_kernel,12):.4f} eV")

# Sizes of neglected effects.
thickness, omega, mass, temperature = 0.6, 5.0, 0.5, 300.0


def slab_factor(q):
    x = np.asarray(q) * thickness
    safe = np.maximum(x, 1e-3)
    full = 2 / safe * (1 + np.expm1(-safe) / safe)
    return np.where(x < 1e-3, 1 - x / 3 + x**2 / 12, full)


z = (np.arange(500) + 0.5) / 500
direct = np.mean(np.exp(-1.5 * np.abs(z[:, None] - z[None, :])))
assert abs(direct - slab_factor(1.5 / thickness)) < 1e-4


def thick_kernel(q):
    s = slab_factor(q)
    return -C * r0 * s**2 / (1 + r0 * q * s) * np.exp(-(b * q)**2)


def recoil_kernel(q):
    boson = omega * np.sqrt(1 + r0 * q)
    return kernel(q) * boson / (boson + HBAR2_OVER_M0 * q**2 / (2 * mass))


print(f"neglected: thickness {thickness} nm, pole {omega} eV, mass {mass} m0")
for label, kern in (("thickness", thick_kernel), ("recoil", recoil_kernel)):
    print(f"with {label}: gap term {integral(kern):.4f} eV, dropped error"
          f" n=12 {dropped_error(kern, 12):.4f}, n=24"
          f" {dropped_error(kern, 24):.4f} eV")
for q in (1.0, 3.0):
    ratio = dirac_eps_minus_one(q) / (dirac_r0 * q)
    print(f"Dirac (eps-1)/(r0 q) at q={q} 1/nm: {ratio:.4f}")
for n in (6, 12):
    h = B / n
    k = h * hex_lengths(300)
    e = np.sqrt(k**2 + kappa**2)
    edge_e = np.sqrt((300 * h)**2 + kappa**2)
    mesh = np.sum(1 / e**3 + kappa**2 / e**5) + 2 / kappa**3
    mesh *= np.sqrt(3) / 2 * h**2
    mesh += 2 * np.pi * (1 / edge_e + kappa**2 / (3 * edge_e**3))
    exact = 2 * np.pi * 4 / (3 * kappa)
    print(f"Dirac r0 error from k-mesh n={n}: {100*(mesh/exact-1):.3f} %")
eps_sub = 2.1
env = (1 + eps_sub) / 2


def substrate_kernel(q):
    return (C / q * (1 / (env + r0 * q) - 1 / (1 + r0 * q))
            * np.exp(-(b * q)**2))


print(f"substrate surface in layer plane (optical eps {eps_sub}): gap change"
      f" {integral(substrate_kernel):.4f} eV")
kT = sc.k * temperature / sc.e
dos = 4 * mass / (2 * np.pi * HBAR2_OVER_M0)
density = 1e12 * 1e-14
q_doped = C * dos * (-np.expm1(-density / (dos * kT)))
n_intrinsic = dos * kT * np.exp(-gap / (2 * kT))
q_intrinsic = 2 * C * n_intrinsic / kT
print(f"carriers 1e12 cm^-2 at {temperature:.0f} K: screening wavevector"
      f" {q_doped:.3f} 1/nm")
print(f"intrinsic carriers: {n_intrinsic*1e14:.2e} cm^-2, screening"
      f" wavevector {q_intrinsic:.2e} 1/nm")
print("tests ok")
```

Output:

```
C = e^2/(2 eps0): 9.0476 eV nm
a = 0.32 nm, r0 = 4.0 nm, b = 0.3 nm, A = 0.08868 nm^2
Dirac: gap 2.0 eV, hbar*v 0.35 eV nm, g = 4
Dirac r0, formula: 0.9600 nm
Dirac r0, diagonalization: 0.9600 nm
limit Wc(0) = -36.190 eV nm^2; 1/r0 = 0.250 1/nm
converged gap term: -3.3832 eV
Madelung-type M = 4.2134; inverse-cube sum = 11.0342
fine law C r0/A = 408.09 eV, divided by n^2
coarse law M C/(2 pi a) = 18.960 eV, over n
crossover n* = 21.52
gap errors in eV: q=0 dropped | finite limit | cell average
n=  6: 2.1495 | -9.1864 | 0.3404
n= 12: 0.9406 | -1.8934 | 0.1203
n= 18: 0.5421 | -0.7175 | 0.0639
n= 24: 0.3573 | -0.3512 | 0.0401
n= 36: 0.1916 | -0.1232 | 0.0198
n= 48: 0.1202 | -0.0570 | 0.0115
n= 96: 0.0361 | -0.0081 | 0.0026
exponent, dropped, n=6 to 12: 1.192
exponent, dropped, n=12 to 24: 1.396
exponent, dropped, n=24 to 48: 1.572
exponent, dropped, n=48 to 96: 1.733
exponents n=200 to 400: linear eps, dropped 1.929;
  linear eps, finite limit 2.979; quadratic eps 3.026
image sum at n=24: -0.3512 eV
n=12: mesh pitch 1.889 1/nm, eps at cell edge 4.78
error left by 1/n^2 extrapolation from n=12,18: 0.2233 eV
first n (multiple of 6) below 0.05 eV: dropped 84, cell average 24
control n=12, r0 = 0.4 nm, dropped: 0.2394 eV
control n=12, quadratic eps: 1.0666 eV
neglected: thickness 0.6 nm, pole 5.0 eV, mass 0.5 m0
with thickness: gap term -2.2990 eV, dropped error n=12 0.8233, n=24 0.3317 eV
with recoil: gap term -3.2994 eV, dropped error n=12 0.9386, n=24 0.3571 eV
Dirac (eps-1)/(r0 q) at q=1.0 1/nm: 0.9880
Dirac (eps-1)/(r0 q) at q=3.0 1/nm: 0.9060
Dirac r0 error from k-mesh n=6: 6.092 %
Dirac r0 error from k-mesh n=12: 0.039 %
substrate surface in layer plane (optical eps 2.1): gap change -0.1377 eV
carriers 1e12 cm^-2 at 300 K: screening wavevector 3.343 1/nm
intrinsic carriers: 1.71e-04 cm^-2, screening wavevector 1.20e-15 1/nm
tests ok
```
